# Split surface phonon modes across a vacuum gap and their heat transfer: a program that tests the result

```python
"""
Result under test: two identical polar half-spaces across a vacuum gap d have
two electrostatic surface modes at in-plane wavenumber k,
    eps = -tanh(k d/2)  (even potential),  eps = -coth(k d/2)  (odd potential).
With eps(E) = EPS_INF (E_L^2 - E^2 - i g E)/(E_T^2 - E^2 - i g E):
E_T, E_L  transverse and longitudinal phonon energies (eV), g damping (eV),
A, B      half sum and half difference of the squared mode energies,
x = k d.  The heat exchanged by the pair of modes is tested as well.
Lengths are in nm, energies in eV, conductance in W/(m^2 K).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_continuous_lyapunov
from scipy.optimize import brentq

E_T, E_L, EPS_INF, DAMPING = 0.098, 0.120, 6.7, 0.0006
GAP, TEMPERATURE = 10.0, 300.0
LATTICE_CONSTANT = 0.44          # rough size, nm
HBAR = const.hbar / const.e      # eV s
HBAR_C = HBAR * const.c * 1e9    # eV nm
KT = const.k * TEMPERATURE / const.e


def permittivity(energy, damping=0.0):
    s = energy**2 + 1j * damping * energy
    return EPS_INF * (E_L**2 - s) / (E_T**2 - s)


def mode_energies(x):
    """Upper (even) and lower (odd) mode energy from the derived formula."""
    t = np.array([np.tanh(x / 2), 1 / np.tanh(x / 2)])
    return np.sqrt((EPS_INF * E_L**2 + t * E_T**2) / (EPS_INF + t))


def exchange_rate(x, damping=DAMPING):
    """Classical power per unit of k_B(T1-T2), times hbar, in eV."""
    up, low = mode_energies(x)
    a, b = (up**2 + low**2) / 2, (up**2 - low**2) / 2
    return damping / 2 * b**2 / (b**2 + damping**2 * a)


def heat_capacity(energy):
    """Heat capacity of one oscillator in units of k_B."""
    y = energy / KT
    return (y / 2 / np.sinh(y / 2))**2


def lattice_dynamics(x, n_out=150, n_gap=80):
    """Discretized dynamics of the ionic displacement, with k = 1."""
    widths = np.r_[np.full(n_out, 10 / n_out), np.full(n_gap, x / n_gap),
                   np.full(n_out, 10 / n_out)]
    n = len(widths)
    grad = np.zeros((2 * n, n + 1))
    j = np.arange(n)
    grad[j, j] = grad[j, j + 1] = np.sqrt(widths) / 2
    grad[n + j, j] = -1 / np.sqrt(widths)
    grad[n + j, j + 1] = 1 / np.sqrt(widths)
    solid = np.tile((j < n_out) | (j >= n_out + n_gap), 2)
    left = np.tile(j < n_out, 2)[solid]
    g_solid, g_gap = grad[solid], grad[~solid]
    stiffness = g_gap.T @ g_gap + EPS_INF * g_solid.T @ g_solid
    response = np.linalg.solve(stiffness, g_solid.T)
    matrix = EPS_INF * (E_L**2 - E_T**2) * g_solid @ response
    matrix = (matrix + matrix.T) / 2 + E_T**2 * np.eye(len(matrix))
    squares, vectors = np.linalg.eigh(matrix)
    return np.sqrt(squares), vectors, response, left


# Mode count, energies and parity from the lattice dynamics
for x in (0.5, 1.0, 3.0):
    freq, vec, response, left = lattice_dynamics(x)
    found = np.where((freq > E_T + 1e-6) & (freq < E_L - 1e-6))[0]
    assert len(found) == 2
    up, low = mode_energies(x)
    assert abs(freq[found[1]] - up) < 1e-3 * (up - low)
    assert abs(freq[found[0]] - low) < 1e-3 * (up - low)
    for index, parity in ((found[1], 1), (found[0], -1)):
        phi = response @ vec[:, index]
        assert np.max(abs(phi - parity * phi[::-1])) < 1e-5 * np.max(abs(phi))
    if x == 1.0:   # start on the left surface, look after the transfer time
        start = np.where(left, vec[:, found[1]], 0.0)
        start /= np.linalg.norm(start)
        split = up - low
        times = np.pi / split + np.linspace(-.5, .5, 41) * 2 * np.pi / (up + low)
        states = [vec @ (np.cos(freq * t) * (vec.T @ start)) for t in times]
        right_peak = max(np.linalg.norm(s[~left]) for s in states)
        left_peak = max(np.linalg.norm(s[left]) for s in states)
        assert right_peak > 0.99 and left_peak < 0.05

# Damped poles and their parity in the round-trip condition
for x in (0.5, 1.0, 3.0):
    for energy, sign in zip(mode_energies(x), (-1, 1)):
        pole = np.sqrt(energy**2 - DAMPING**2 / 4) - 0.5j * DAMPING
        eps = permittivity(pole, DAMPING)
        assert abs((eps - 1) / (eps + 1) * np.exp(-x) - sign) < 1e-8

# Limits of the mode energies and the splitting at large x
E_S = np.sqrt((EPS_INF * E_L**2 + E_T**2) / (EPS_INF + 1))
peak_r = 2 * EPS_INF * (E_L**2 - E_T**2) / ((EPS_INF + 1)**2 * DAMPING * E_S)
up, low = mode_energies(6.0)
assert abs((up - low) / (DAMPING * peak_r * np.exp(-6.0)) - 1) < 0.01
assert np.allclose(mode_energies(1e-5), [E_L, E_T], rtol=1e-4)
assert np.allclose(mode_energies(25.0), E_S, rtol=1e-9)

# Power between two baths: Lyapunov equation and fluctuational transmission
grid = np.arange(1, 8001) * 5e-5
step = grid[1] - grid[0]
eps_grid = permittivity(grid, DAMPING)
r_static = (eps_grid - 1) / (eps_grid + 1)


def transmission(r, x):
    return 4 * r.imag**2 * np.exp(-2 * x) / abs(1 - r**2 * np.exp(-2 * x))**2


for x in (0.5, 1.0, 3.0, 4.0):
    up, low = mode_energies(x) / E_S
    a, b, g = (up**2 + low**2) / 2, (up**2 - low**2) / 2, DAMPING / E_S
    drift = np.block([[np.zeros((2, 2)), np.eye(2)],
                      [-np.array([[a, b], [b, a]]), -g * np.eye(2)]])
    cov = solve_continuous_lyapunov(drift, -np.diag([0, 0, 2 * g, 0.0]))
    power = g * (1 - cov[2, 2]) * E_S
    assert abs(power / exchange_rate(x) - 1) < 1e-6
    area = np.sum(transmission(r_static, x)) * step / (2 * np.pi)
    assert abs(area / exchange_rate(x) - 1) < 1e-5


# Heat conductance of the gap
def conductance_modes(gap=GAP, damping=DAMPING, softening=1.0, x_max=14.0):
    def integrand(x):
        c = np.mean(heat_capacity(softening * mode_energies(x)))
        # with all phonon energies scaled by s, the rate at damping g is
        # s times the unscaled rate at damping g/s
        return x * c * softening * exchange_rate(x, damping / softening)
    value = quad(integrand, 1e-6, x_max, epsabs=1e-14, limit=200)[0]
    return const.k * value / HBAR / (2 * np.pi * (gap * 1e-9)**2)


def conductance_quadrature(retarded):
    nodes, weights = np.polynomial.legendre.leggauss(80)
    u, w = (nodes + 1) / 2, weights / 2
    total = 0.0
    for ui, wi in zip(u, w):
        x = 14 * ui**2
        if retarded:
            k0 = x / GAP
            k1 = np.sqrt(k0**2 + (1 - eps_grid) * (grid / HBAR_C)**2)
            r_p = (eps_grid * k0 - k1) / (eps_grid * k0 + k1)
            r_s = (k0 - k1) / (k0 + k1)
            tau = transmission(r_p, x) + transmission(r_s, x)
        else:
            tau = transmission(r_static, x)
        total += wi * 28 * ui * x * np.sum(tau * heat_capacity(grid)) * step
    return const.k * total / HBAR / (4 * np.pi**2 * (GAP * 1e-9)**2)


h_modes = conductance_modes()
h_quad = conductance_quadrature(False)
h_retarded = conductance_quadrature(True)
assert abs(h_modes / h_quad - 1) < 0.02
assert abs(h_retarded / h_quad - 1) < 0.05


def resolution_balance(x):
    return exchange_rate(x) - DAMPING / 4


x_c = brentq(resolution_balance, 0.5, 10)
assert abs(x_c - np.log(peak_r)) < 0.05
h_estimate = (const.k * heat_capacity(E_S) * DAMPING / HBAR
              * (x_c**2 / 2 + np.pi**2 / 24) / (4 * np.pi * (GAP * 1e-9)**2))
assert abs(h_estimate / h_modes - 1) < 0.10
h_black = 4 * const.sigma * TEMPERATURE**3


# Retarded lossless modes
def retarded_modes(x):
    k = x / GAP

    def mismatch(energy, odd):
        k0 = np.sqrt(k**2 - (energy / HBAR_C)**2)
        k1 = np.sqrt(k**2 - permittivity(energy).real * (energy / HBAR_C)**2)
        t = np.tanh(k0 * GAP / 2)
        t = 1 / t if odd else t
        return (EPS_INF * (E_L**2 - energy**2) * k0
                + (E_T**2 - energy**2) * k1 * t)
    ends = E_T * (1 + 1e-9), E_L * (1 - 1e-9)
    return np.array([brentq(mismatch, *ends, args=(odd,), xtol=1e-14)
                     for odd in (False, True)])


up1, low1 = mode_energies(1.0)
ret1 = retarded_modes(1.0)
assert np.max(abs(ret1 - [up1, low1])) < 0.01 * (up1 - low1)
static_small, ret_small = mode_energies(0.05), retarded_modes(0.05)
lower_change = (ret_small[1] - E_T) / (static_small[1] - E_T) - 1
assert abs(lower_change) > 0.10

print(f"transverse, longitudinal energy: {E_T:.3f}, {E_L:.3f} eV")
print(f"high-frequency permittivity: {EPS_INF:.1f} (no unit)")
print(f"damping: {DAMPING:.4f} eV")
print(f"gap: {GAP:.0f} nm; temperature: {TEMPERATURE:.0f} K")
print(f"single-surface energy (eps=-1): {E_S:.5f} eV")
for x in (0.5, 1.0, 2.0, 3.0):
    up, low = mode_energies(x)
    print(f"kd={x:.1f}: eps even {-np.tanh(x/2):.4f}, "
          f"odd {-1/np.tanh(x/2):.4f} (no unit)")
    print(f"   E even {up:.5f}, odd {low:.5f}, split {up-low:.5f} eV")
print(f"k at kd=1: {1/GAP:.3f} 1/nm")
print(f"transfer time at kd=1: {np.pi*HBAR/(up1-low1)*1e15:.0f} fs")
print(f"energy lifetime hbar/damping: {HBAR/DAMPING*1e15:.0f} fs")
print(f"lattice run, peak amplitude right: {right_peak:.4f} (start = 1)")
print(f"lattice run, peak amplitude left: {left_peak:.4f} (start = 1)")
print(f"resolution limit xc = kd: {x_c:.3f} (no unit)")
print(f"large-kd estimate of xc: {np.log(peak_r):.3f} (no unit)")
print(f"k at resolution limit: {x_c/GAP:.3f} 1/nm")
print(f"heat capacity at single-surface energy: {heat_capacity(E_S):.4f} k_B")
print(f"h from mode pairs: {h_modes:.0f} W/(m^2 K)")
print(f"h from double quadrature: {h_quad:.0f} W/(m^2 K)")
print(f"h from closed estimate: {h_estimate:.0f} W/(m^2 K)")
print(f"black-body h: {h_black:.2f} W/(m^2 K)")
print(f"ratio h(mode pairs)/h(black body): {h_modes/h_black:.0f} (no unit)")
print("Neglected effects")
print(f"h, retarded, evanescent, both polarizations: "
      f"{h_retarded:.0f} W/(m^2 K)")
print(f"retarded shift at kd=1, even: {ret1[0]-up1:.1e} eV")
print(f"retarded shift at kd=1, odd: {ret1[1]-low1:.1e} eV")
print(f"kd=0.05 static: even {static_small[0]:.6f}, "
      f"odd {static_small[1]:.6f} eV")
print(f"kd=0.05 retarded: even {ret_small[0]:.6f}, odd {ret_small[1]:.6f} eV")
print(f"kd=0.05 change of odd-mode height above E_T: {100*lower_change:.1f} %")
print(f"electrostatic share of h from kd<0.1: "
      f"{100*conductance_modes(x_max=0.1)/h_modes:.2f} %")
print(f"h with doubled damping: "
      f"{conductance_modes(damping=2*DAMPING):.0f} W/(m^2 K)")
print(f"h with phonon energies 1 % lower in both solids: "
      f"{conductance_modes(softening=0.99):.0f} W/(m^2 K)")
print(f"h with gap {GAP-1:.0f} nm: {conductance_modes(gap=GAP-1):.0f} W/(m^2 K)")
print(f"plate thickness for exp(-2kt)=0.01 at kd=1: "
      f"{np.log(100)*GAP/2:.0f} nm")
print(f"rough lattice constant: {LATTICE_CONSTANT:.2f} nm")
print(f"k limit over pi/lattice constant: "
      f"{x_c/GAP*LATTICE_CONSTANT/np.pi:.3f} (no unit)")
print("tests ok")
```

Running it gives:

```
transverse, longitudinal energy: 0.098, 0.120 eV
high-frequency permittivity: 6.7 (no unit)
damping: 0.0006 eV
gap: 10 nm; temperature: 300 K
single-surface energy (eps=-1): 0.11738 eV
kd=0.5: eps even -0.2449, odd -4.0830 (no unit)
   E even 0.11929, odd 0.11218, split 0.00711 eV
kd=1.0: eps even -0.4621, odd -2.1640 (no unit)
   E even 0.11870, odd 0.11502, split 0.00369 eV
kd=2.0: eps even -0.7616, odd -1.3130 (no unit)
   E even 0.11794, odd 0.11668, split 0.00126 eV
kd=3.0: eps even -0.9051, odd -1.1048 (no unit)
   E even 0.11760, odd 0.11714, split 0.00046 eV
k at kd=1: 0.100 1/nm
transfer time at kd=1: 561 fs
energy lifetime hbar/damping: 1097 fs
lattice run, peak amplitude right: 0.9997 (start = 1)
lattice run, peak amplitude left: 0.0197 (start = 1)
resolution limit xc = kd: 2.736 (no unit)
large-kd estimate of xc: 2.734 (no unit)
k at resolution limit: 0.274 1/nm
heat capacity at single-surface energy: 0.2247 k_B
h from mode pairs: 9418 W/(m^2 K)
h from double quadrature: 9418 W/(m^2 K)
h from closed estimate: 9351 W/(m^2 K)
black-body h: 6.12 W/(m^2 K)
ratio h(mode pairs)/h(black body): 1538 (no unit)
Neglected effects
h, retarded, evanescent, both polarizations: 9473 W/(m^2 K)
retarded shift at kd=1, even: -1.3e-08 eV
retarded shift at kd=1, odd: -2.6e-07 eV
kd=0.05 static: even 0.119926, odd 0.101449 eV
kd=0.05 retarded: even 0.119926, odd 0.100857 eV
kd=0.05 change of odd-mode height above E_T: -17.2 %
electrostatic share of h from kd<0.1: 0.14 %
h with doubled damping: 11430 W/(m^2 K)
h with phonon energies 1 % lower in both solids: 9605 W/(m^2 K)
h with gap 9 nm: 11627 W/(m^2 K)
plate thickness for exp(-2kt)=0.01 at kd=1: 23 nm
rough lattice constant: 0.44 nm
k limit over pi/lattice constant: 0.038 (no unit)
tests ok
```
